# Choosing an estimator and step size for kinetic Monte Carlo rate sensitivities: verification in Python

```python
# Result under test: variances of two estimators of S = d E[f] / d theta for a
# continuous-time Markov chain (kinetic Monte Carlo) simulated for a time T.
#   Likelihood ratio: (f-c) W, W = sum over jumps of d ln a - integral of d a0.
#     Terminal f: variance grows linearly in T; centred time average: bounded.
#   Split-coupled central difference, small perturbation h: variance ~ V1(T)/h,
#     V1 bounded in T if unperturbed copies coalesce, growing in T otherwise.
# Model: n adsorbates on M sites, adsorption ka*(M-n), desorption
# kd*n*exp(w*(n-1)); theta = ln kd; f = n; start from the empty patch.
# I = stationary growth rate of Var W; kappa = stationary cumulants of n.
import numpy as np
from math import comb
from scipy.linalg import expm
from scipy.optimize import minimize_scalar

M, ka, kd, w = 10, 1.0, 0.5, 0.2
n = np.arange(M + 1)
f = n.astype(float)
dest = np.array([np.minimum(n + 1, M), np.maximum(n - 1, 0)])
base = np.array([ka * (M - n), kd * n * np.exp(w * (n - 1))])
log_slope = np.array([0.0, 1.0])      # d ln a_r / d theta for each channel


def shifted(shift):
    return base * np.exp(log_slope * shift)[:, None]


def generator(rates, targets):
    size = rates.shape[1]
    gen = np.zeros((size, size))
    for rate, target in zip(rates, targets):
        for x in range(size):
            gen[x, target[x]] += rate[x]
            gen[x, x] -= rate[x]
    return gen


def coupled_generator(plus, minus, targets):
    size = plus.shape[1]
    gen = np.zeros((size * size, size * size))
    for rp, rm, target in zip(plus, minus, targets):
        for x in range(size):
            for y in range(size):
                here = x * size + y
                both = min(rp[x], rm[y])
                moves = ((target[x], target[y], both),
                         (target[x], y, rp[x] - both),
                         (x, target[y], rm[y] - both))
                for x2, y2, rate in moves:
                    gen[here, x2 * size + y2] += rate
                    gen[here, here] -= rate
    return gen


def joint_moments(gen, first, second, integrand, terminal, time, top_a, top_w):
    # E_x[terminal(X_T) * A^i * W^j], A = time integral of integrand
    size = len(terminal)
    blocks = (top_a + 1) * (top_w + 1)
    big = np.zeros((blocks * size, blocks * size))

    def add(i, j, i2, j2, matrix):
        r = (i * (top_w + 1) + j) * size
        c = (i2 * (top_w + 1) + j2) * size
        big[r:r + size, c:c + size] += matrix

    for i in range(top_a + 1):
        for j in range(top_w + 1):
            add(i, j, i, j, gen)
            if i > 0:
                add(i, j, i - 1, j, i * np.diag(integrand))
            if j > 0:
                add(i, j, i, j - 1, j * first)
            if j > 1:
                add(i, j, i, j - 2, j * (j - 1) / 2 * second)
    start = np.zeros(blocks * size)
    start[:size] = terminal
    return (expm(big * time) @ start).reshape(top_a + 1, top_w + 1, size)


def pair_difference(g):
    return (g[:, None] - g[None, :]).ravel()


def coupled_stats(plus, minus, targets, g, h, time):
    law = expm(coupled_generator(plus, minus, targets) * time)[0]
    delta = pair_difference(g)
    mean = law @ delta / h
    return mean, law @ delta**2 / h**2 - mean**2, law


def separation_coefficient(rates, slopes, targets, g, time, nodes=60):
    # V1(T): first separation at s, then unperturbed coupled motion to T
    gen = generator(rates, targets)
    pair_gen = coupled_generator(rates, rates, targets)
    delta2 = pair_difference(g)**2
    size = len(g)
    x = np.arange(size)
    total = 0.0
    points, weights = np.polynomial.legendre.leggauss(nodes)
    for s, weight in zip((points + 1) * time / 2, weights * time / 2):
        law = expm(gen * s)[0]
        spread = (expm(pair_gen * (time - s)) @ delta2).reshape(size, size)
        for r in range(len(rates)):
            total += weight * np.sum(law * abs(slopes[r]) * rates[r]
                                     * spread[targets[r], x])
    return total


# ---- stationary law from detailed balance ----
weights_n = np.array([comb(M, k) * (ka / kd)**k * np.exp(-w * k * (k - 1) / 2)
                      for k in range(M + 1)])
pi = weights_n / weights_n.sum()
L = generator(base, dest)
assert np.allclose(expm(L * 40.0)[0], pi, atol=1e-9)
mean_n = pi @ f
dev = f - mean_n
kappa2 = pi @ dev**2
kappa4 = pi @ dev**4 - 3 * kappa2**2
info = pi @ base[1]

# ---- likelihood ratio: exact moments ----
L1 = generator(base * log_slope[:, None], dest)
L2 = np.zeros_like(L)
for r in range(2):
    for x in range(M + 1):
        L2[x, dest[r, x]] += log_slope[r]**2 * base[r, x]


def lr_terminal(time):
    sens = joint_moments(L, L1, L2, f, f, time, 0, 2)[0, 1, 0]
    raw = joint_moments(L, L1, L2, f, f**2, time, 0, 2)[0, 2, 0] - sens**2
    cen = joint_moments(L, L1, L2, f, dev**2, time, 0, 2)[0, 2, 0] - sens**2
    return sens, raw, cen


def lr_average(time):
    m = joint_moments(L, L1, L2, dev, np.ones(M + 1), time, 2, 2)[:, :, 0]
    sens = m[1, 1] / time
    return sens, m[2, 2] / time**2 - sens**2


step = 1e-4
for time in (0.5, 5.0):
    up = expm(generator(shifted(step), dest) * time)[0] @ f
    down = expm(generator(shifted(-step), dest) * time)[0] @ f
    assert abs((up - down) / (2 * step) - lr_terminal(time)[0]) < 1e-6
late, later = lr_terminal(20.0), lr_terminal(40.0)
assert abs(late[0] + kappa2) < 1e-7
slope_raw = (later[1] - late[1]) / 20.0
slope_cen = (later[2] - late[2]) / 20.0
assert abs(slope_raw / (info * (pi @ f**2)) - 1) < 1e-6
assert abs(slope_cen / (info * kappa2) - 1) < 1e-6

poisson_solution = np.linalg.lstsq(L, -dev, rcond=None)[0]
sigma2 = 2 * np.sum(pi * dev * poisson_solution)
lr_limit = sigma2 * info + kappa2**2
extrapolated = 2 * lr_average(400.0)[1] - lr_average(200.0)[1]
assert abs(extrapolated / lr_limit - 1) < 2e-3

# ---- coupled difference: exact moments on the pair space ----
def cfd(h, time):
    return coupled_stats(shifted(h / 2), shifted(-h / 2), dest, f, h, time)


def cfd_average(h, time):
    gen = coupled_generator(shifted(h / 2), shifted(-h / 2), dest)
    m = joint_moments(gen, None, None, pair_difference(f),
                      np.ones((M + 1)**2), time, 2, 0)[:, 0, 0]
    return m[1] / (h * time), (m[2] - m[1]**2) / (h * time)**2


pair_law = cfd(0.1, 5.0)[2].reshape(M + 1, M + 1)
assert np.allclose(pair_law.sum(axis=1),
                   expm(generator(shifted(0.05), dest) * 5.0)[0], atol=1e-10)
assert np.allclose(pair_law.sum(axis=0),
                   expm(generator(shifted(-0.05), dest) * 5.0)[0], atol=1e-10)
v1 = {}
for time in (0.5, 5.0, 20.0):
    v1[time] = separation_coefficient(base, log_slope, dest, f, time)
    sens = lr_terminal(time)[0]
    assert abs(v1[time] / abs(sens) - 1) < 1e-5
    for h in (0.04, 0.02):     # V1/h - S^2, remainder of relative order h^2
        two_terms = v1[time] - h * sens**2
        assert abs(h * cfd(h, time)[1] / two_terms - 1) < h**2
assert abs(cfd(0.1, 40.0)[1] / cfd(0.1, 20.0)[1] - 1) < 1e-6


# lower bound on the variance for integer f, valid for every coupling
def integer_bound(mean, h):
    return abs(mean) / h - mean**2


h_threshold = np.min(np.log(base[1, 2:] / base[1, 1:-1]))
for h in (0.1, 0.99 * h_threshold):
    mean, var, _ = cfd(h, 5.0)
    assert abs(var / integer_bound(mean, h) - 1) < 1e-8
mean, var, _ = cfd(0.4, 5.0)
assert h_threshold < 0.4 and var / integer_bound(mean, 0.4) - 1 > 1e-6

# time average: second moment of the integrated excursion
pair0 = coupled_generator(base, base, dest)
delta = pair_difference(f)
apart = np.flatnonzero(delta != 0)
Q = pair0[np.ix_(apart, apart)]
k1 = np.linalg.solve(Q, -delta[apart])
k2 = np.zeros((M + 1)**2)
k2[apart] = np.linalg.solve(Q, -2 * delta[apart] * k1)
k2 = k2.reshape(M + 1, M + 1)
c_time = np.sum(pi * base[1] * k2[dest[1], n])


def scaled_growth(h):
    # h times the long-time value of T * Var(time-averaged difference / h)
    late_part = cfd_average(h, 100.0)[1] * 100.0**2
    early_part = cfd_average(h, 50.0)[1] * 50.0**2
    return h * (late_part - early_part) / 50.0


# extrapolation removes the term linear in h; a term of order h^2 is left
c_extrapolated = 2 * scaled_growth(0.005) - scaled_growth(0.01)
assert abs(c_extrapolated / c_time - 1) < 3e-3

# ---- bias and best perturbation ----
bias_coef = -kappa4 / 24
assert abs((cfd(0.1, 20.0)[0] - late[0]) / (bias_coef * 0.01) - 1) < 0.02
best = {}
for pairs in (1e6, 1e8):
    def scaled_mse(log_h):
        mean, var, _ = cfd(np.exp(log_h), 20.0)
        return var + pairs * (mean - late[0])**2
    found = minimize_scalar(scaled_mse, bounds=(np.log(0.03), np.log(0.8)),
                            method="bounded", options={"xatol": 1e-4})
    predicted = (v1[20.0] / (4 * bias_coef**2 * pairs))**0.2
    best[pairs] = (np.exp(found.x), predicted, np.sqrt(found.fun / pairs))
    assert abs(best[pairs][0] / predicted - 1) < 0.05
assert abs(best[1e8][0] / best[1e6][0] / 100**-0.2 - 1) < 0.04

# ---- ring without coalescence: one-way hops on three sites, all coupled
# as a single channel (with a separate channel per hop the copies can meet) ----
ring_rate = np.ones((1, 3))
ring_dest = np.array([[1, 2, 0]])
ring_f = np.array([1.0, 0.0, 0.0])


def ring_cfd(h, time):
    return coupled_stats(ring_rate * np.exp(h / 2), ring_rate * np.exp(-h / 2),
                         ring_dest, ring_f, h, time)


ring_v1 = {t: separation_coefficient(ring_rate, [1.0], ring_dest, ring_f, t)
           for t in (5.0, 10.0, 20.0)}
assert abs(1e-3 * ring_cfd(1e-3, 5.0)[1] / ring_v1[5.0] - 1) < 0.01
assert abs((ring_v1[20.0] - ring_v1[10.0]) / 10.0 - 2 / 3) < 1e-5
ring_limit = 2 * (ring_f.mean() - ring_f.mean()**2) / 0.1**2
ring_long = ring_cfd(0.1, 200.0)[1]
assert abs(ring_long / ring_limit - 1) < 1e-6

# ---- simulated trajectories ----
rng = np.random.default_rng(12345)
count, T_sim, h_sim = 40000, 5.0, 0.1


def simulate_scores():
    x = np.zeros(count, dtype=int)
    t, score, area = np.zeros(count), np.zeros(count), np.zeros(count)
    while True:
        down = base[1, x]
        total = base[0, x] + down
        wait = rng.exponential(size=count) / total
        fire = wait < T_sim - t
        dt = np.minimum(wait, T_sim - t)
        score -= down * dt
        area += x * dt
        t += dt
        desorbs = fire & (rng.random(count) * total < down)
        score += desorbs
        x = x + fire.astype(int) - 2 * desorbs
        if not fire.any():
            return x, score, area / T_sim


def simulate_pairs():
    plus, minus = shifted(h_sim / 2), shifted(-h_sim / 2)
    jump_p = np.array([1, 1, 0, -1, -1, 0])
    jump_m = np.array([1, 0, 1, -1, 0, -1])
    x, y = np.zeros(count, dtype=int), np.zeros(count, dtype=int)
    t, area = np.zeros(count), np.zeros(count)
    while True:
        rows = []
        for r in range(2):
            rp, rm = plus[r, x], minus[r, y]
            both = np.minimum(rp, rm)
            rows += [both, rp - both, rm - both]
        cumulative = np.cumsum(rows, axis=0)
        wait = rng.exponential(size=count) / cumulative[-1]
        fire = wait < T_sim - t
        dt = np.minimum(wait, T_sim - t)
        area += (x - y) * dt
        t += dt
        pick = rng.random(count) * cumulative[-1]
        channel = (pick > cumulative[:-1]).sum(axis=0)
        x = x + fire * jump_p[channel]
        y = y + fire * jump_m[channel]
        if not fire.any():
            return (x - y) / h_sim, area / (T_sim * h_sim)


def check_sample(sample, mean, var):
    # five standard errors for the mean and for the variance
    centred = sample - sample.mean()
    v = np.mean(centred**2)
    error_v = np.sqrt((np.mean(centred**4) - v**2) / count)
    assert abs(sample.mean() - mean) < 5 * np.sqrt(v / count)
    assert abs(v - var) < 5 * error_v
    return sample.mean(), np.sqrt(v / count), v, var


x_end, score, average = simulate_scores()
diff_end, diff_average = simulate_pairs()
s5, raw5, cen5 = lr_terminal(T_sim)
samples = [
    ("LR raw", check_sample(x_end * score, s5, raw5)),
    ("LR centred", check_sample((x_end - mean_n) * score, s5, cen5)),
    ("LR time-avg", check_sample((average - mean_n) * score,
                                 *lr_average(T_sim))),
    ("CFD end", check_sample(diff_end, *cfd(h_sim, T_sim)[:2])),
    ("CFD time-avg", check_sample(diff_average, *cfd_average(h_sim, T_sim)))]

# ---- printed results ----
print(f"sites M = {M}; repulsion w = {w} (dimensionless)")
print(f"ka = {ka} s^-1, kd = {kd} s^-1")
print(f"stationary mean n = {mean_n:.4f}, mean n^2 = {pi @ f**2:.4f}")
print(f"kappa2 = {kappa2:.4f}, kappa4 = {kappa4:.4f}")
print(f"stationary sensitivity S = {late[0]:.4f}")
print(f"score variance rate I = {info:.4f} s^-1")
print(f"LR variance slope, raw = {slope_raw:.3f} s^-1")
print(f"LR variance slope, centred = {slope_cen:.3f} s^-1")
print(f"sigma_f^2 = {sigma2:.4f} s")
print(f"LR time-average variance limit = {lr_limit:.4f}")
print(f"CFD time-average coefficient C = {c_time:.4f} s")
print(f"bound attained for h below {h_threshold:.4f} (dimensionless)")
print("Exact variances, h = 0.1 (dimensionless), T in s:")
print("T | S(T) | LR raw | LR centred | CFD end")
for time in (0.5, 5.0, 20.0, 40.0):
    s, raw, cen = lr_terminal(time)
    print(f"{time:g} | {s:.4f} | {raw:.3f} | {cen:.3f} | {cfd(0.1, time)[1]:.3f}")
print("Time averages, h = 0.1: T in s | S | LR var | CFD var")
for time in (5.0, 20.0, 100.0):
    s, var = lr_average(time)
    print(f"{time:g} | {s:.4f} | {var:.4f} | {cfd_average(0.1, time)[1]:.4f}")
print("V1(T): " + ", ".join(f"{v:.4f} at {t:g} s" for t, v in v1.items()))
print("T = 20 s: h | CFD var | lower bound | h*var | independent var | bias")
for h in (0.4, 0.2, 0.1, 0.05):
    mean, var, _ = cfd(h, 20.0)
    independent = 0.0
    for sign in (1, -1):
        law = expm(generator(shifted(sign * h / 2), dest) * 20.0)[0]
        independent += (law @ f**2 - (law @ f)**2) / h**2
    print(f"{h:g} | {var:.4f} | {integer_bound(mean, h):.4f} | {h * var:.4f} | "
          f"{independent:.2f} | {mean - late[0]:.2e}")
print(f"bias coefficient B = {bias_coef:.5f}")
for pairs, (found_h, formula_h, rmse) in best.items():
    print(f"N = {pairs:.0e}: best h {found_h:.4f}, formula {formula_h:.4f}, "
          f"rms error {rmse:.2e}")
print(f"Simulation: {count} samples, T = {T_sim} s, h = {h_sim}")
print("estimator | mean | std error | sample var | exact var")
for name, (mean, error, var, exact) in samples:
    print(f"{name} | {mean:.4f} | {error:.4f} | {var:.3f} | {exact:.3f}")
print("Ring, k = 1 s^-1: " + ", ".join(
    f"V1 = {v:.4f} at {t:g} s" for t, v in ring_v1.items()))
print(f"Ring variance, h = 0.1, T = 200 s: {ring_long:.4f}")
print(f"Ring independent-run limit: {ring_limit:.4f}")
print("verified")
```

It prints:

```
sites M = 10; repulsion w = 0.2 (dimensionless)
ka = 1.0 s^-1, kd = 0.5 s^-1
stationary mean n = 4.6477, mean n^2 = 23.3004
kappa2 = 1.6995, kappa4 = -0.2604
stationary sensitivity S = -1.6995
score variance rate I = 5.3523 s^-1
LR variance slope, raw = 124.711 s^-1
LR variance slope, centred = 9.097 s^-1
sigma_f^2 = 1.0982 s
LR time-average variance limit = 8.7664
CFD time-average coefficient C = 1.0982 s
bound attained for h below 0.3054 (dimensionless)
Exact variances, h = 0.1 (dimensionless), T in s:
T | S(T) | LR raw | LR centred | CFD end
0.5 | -0.5303 | 11.252 | 2.780 | 5.022
5 | -1.6995 | 572.149 | 43.472 | 14.106
20 | -1.6995 | 2442.821 | 179.920 | 14.106
40 | -1.6995 | 4937.050 | 361.851 | 14.106
Time averages, h = 0.1: T in s | S | LR var | CFD var
5 | -1.4315 | 8.8866 | 1.4520
20 | -1.6325 | 8.7964 | 0.4329
100 | -1.6861 | 8.7724 | 0.0903
V1(T): 0.5303 at 0.5 s, 1.6995 at 5 s, 1.6995 at 20 s
T = 20 s: h | CFD var | lower bound | h*var | independent var | bias
0.4 | 1.5495 | 1.3620 | 0.6198 | 21.18 | 1.74e-03
0.2 | 5.6086 | 5.6086 | 1.1217 | 84.91 | 4.34e-04
0.1 | 14.1063 | 14.1063 | 1.4106 | 339.84 | 1.09e-04
0.05 | 31.1021 | 31.1021 | 1.5551 | 1359.57 | 2.71e-05
bias coefficient B = 0.01085
N = 1e+06: best h 0.3243, formula 0.3247, rms error 1.91e-03
N = 1e+08: best h 0.1293, formula 0.1293, rms error 3.68e-04
Simulation: 40000 samples, T = 5.0 s, h = 0.1
estimator | mean | std error | sample var | exact var
LR raw | -1.7893 | 0.1196 | 571.718 | 572.149
LR centred | -1.7511 | 0.0331 | 43.774 | 43.472
LR time-avg | -1.4414 | 0.0149 | 8.852 | 8.887
CFD end | -1.6952 | 0.0188 | 14.079 | 14.106
CFD time-avg | -1.4292 | 0.0060 | 1.455 | 1.452
Ring, k = 1 s^-1: V1 = 3.3345 at 5 s, V1 = 6.6667 at 10 s, V1 = 13.3333 at 20 s
Ring variance, h = 0.1, T = 200 s: 44.4444
Ring independent-run limit: 44.4444
verified
```
